**Streaming drift in GaN: the ideal limit and its corrections**

An electron that emits a phonon of energy $W$ instantly at threshold drifts at $v_{th}/2$, where $v_{th}=\sqrt{2W/m}$ and $m$ is the mass of a parabolic band. For $W=92$ meV and $m=0.2\,m_0$ the program prints $2.01\times10^7$ cm/s. It follows the ideal rule from random three-dimensional starting momenta and asserts that the mean velocity is $v_{th}/2$ and the mean energy $W/3$, within 0.005 in units of $v_{th}$ and $W$. It also asserts the nonparabolic formulas against quadrature, and the closed polar-phonon rates against a golden-rule integral over final directions. A Monte Carlo calculation is checked for steady state, power balance and, when emission acts alone, momentum balance. Without absorption, the simulated drift falls from $0.566\,v_{th}$ at 30 kV/cm to $0.508\,v_{th}$ at 1 kV/cm, towards the ideal value. At 30 kV/cm, adding 300 K phonons, elastic scattering and a crude hot-phonon population in turn lowers it to $0.474$, $0.404$ and $0.239\,v_{th}$.

## Program and output

```python
"""
Streaming limit of electron drift in GaN.
Result under test: an electron accelerated from rest by a constant force, which
emits one optical phonon of energy W instantly on reaching kinetic energy W,
drifts at v_th/2, where v_th = sqrt(2 W/m) (parabolic band of mass m).
Symbols: p_th = m v_th threshold momentum; t_f = p_th/(e field) flight time;
alpha = polar coupling constant; omega = W/hbar; N = phonon occupation.
Reduced units: momentum in p_th, time in t_f, energy in W, velocity in v_th.
The Monte Carlo part sizes effects that the ideal limit leaves out.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)
e, hbar, m0, eps0, kB = sc.e, sc.hbar, sc.m_e, sc.epsilon_0, sc.k

# Inputs; material values are rough typical ones for GaN
W_eV, mass_ratio = 0.092, 0.2
channel_length, voltage = 1e-6, 3.0          # m, V
temperature = 300.0                          # K
eps_high, eps_static = 5.35, 8.9
gap_eV = 3.4
density = 1e23                               # 1/m^3
sheet_density = 1e17                         # 1/m^2, dense 2D contrast case
mobility_other = 0.30                        # m^2/Vs, non-polar scattering only
phonon_lifetime = 1e-12                      # s
breakdown_field = 3e8                        # V/m

W, m = W_eV * e, mass_ratio * m0
field = voltage / channel_length
omega = W / hbar
v_th = np.sqrt(2 * W / m)
p_th = m * v_th
k_th = p_th / hbar
v_drift = v_th / 2
t_flight = p_th / (e * field)
flight_length = W / (e * field)

# One flight in SI units: distance from the equation of motion
distance = quad(lambda s: e * field * s * t_flight / m, 0, 1)[0] * t_flight
assert abs(distance / flight_length - 1) < 1e-9
assert abs(distance / t_flight / v_drift - 1) < 1e-9
assert abs(v_drift * 100 - 2e7) < 0.05e7


def ideal_streaming(count=200, step=1e-3, discard=5, periods=20):
    """Follow the ideal rule in 3D from random initial momenta."""
    p = rng.uniform(-1.2, 1.2, (3, count))
    velocity_sum = energy_sum = 0.0
    steps_discard = round(discard / step)
    steps_keep = round(periods / step)
    for i in range(steps_discard + steps_keep):
        if i >= steps_discard:
            velocity_sum += np.mean(p[2]) + step / 2
        p[2] += step
        energy = np.sum(p * p, axis=0)
        hit = np.flatnonzero(energy >= 1)
        if hit.size:
            direction = rng.normal(size=(3, hit.size))
            direction /= np.sqrt(np.sum(direction**2, axis=0))
            p[:, hit] = direction * np.sqrt(energy[hit] - 1)
            energy[hit] -= 1
        if i >= steps_discard:
            energy_sum += np.mean(energy)
    return velocity_sum / steps_keep, energy_sum / steps_keep


ideal_velocity, ideal_energy = ideal_streaming()
# Finite time step leaves a small residual momentum after each emission
assert abs(ideal_velocity - 0.5) < 0.005
assert abs(ideal_energy - 1 / 3) < 0.005

# Nonparabolic band E(1+aE) = p^2/2m, with a from a two-band estimate
a = (1 - mass_ratio)**2 / gap_eV             # 1/eV


def group_velocity(x, a_W):
    """Velocity in v_th at momentum x (in p_th)."""
    return x / np.sqrt(1 + 4 * a_W * x * x)


def nonparabolic_drift(a_W):
    """Average over one flight, and velocity at threshold."""
    top = np.sqrt(1 + a_W)
    mean = quad(group_velocity, 0, top, args=(a_W,))[0] / top
    return mean, group_velocity(top, a_W)


for a_W in (a * W_eV, 0.5):
    mean, at_threshold = nonparabolic_drift(a_W)
    assert abs(mean - 0.5 / np.sqrt(1 + a_W)) < 1e-9
    assert abs(mean / at_threshold - (1 + 2*a_W) / (2 * (1 + a_W))) < 1e-9
np_mean, np_top = nonparabolic_drift(a * W_eV)

# Polar phonon rates: golden-rule integral over final directions vs closed form
kappa = 1 / eps_high - 1 / eps_static
alpha = e**2 * kappa / (4 * np.pi * eps0 * hbar * v_th)
base_rate = 2 * alpha * omega


def golden_rule_rate(y, sign):
    """Rate per (N+1) for sign=-1 (emission), per N for sign=+1 (absorption)."""
    k, k2 = y * k_th, np.sqrt(y * y + sign) * k_th
    angular = quad(lambda c: k_th**2 / (k*k + k2*k2 - 2*k*k2*c), -1, 1)[0]
    coupling = e**2 * hbar * omega * kappa / (2 * eps0)
    states = m * k2 / (4 * np.pi**2 * hbar**2)
    return 2 * np.pi / hbar * coupling * states * angular / k_th**2


for y in (1.05, 1.5, 3.0):
    assert abs(golden_rule_rate(y, -1) / (base_rate*np.arccosh(y)/y) - 1) < 1e-6
for y in (0.3, 0.9, 2.0):
    assert abs(golden_rule_rate(y, 1) / (base_rate*np.arcsinh(y)/y) - 1) < 1e-6


def polar_cosine(y, y_new, r):
    """Cosine of the deflection for a 1/q^2 coupling, r uniform in (0,1)."""
    f = np.maximum(2 * y * y_new / (y - y_new)**2, 1e-9)
    return np.clip(1 - np.expm1(r * np.log1p(2 * f)) / f, -1, 1)


y_a, y_b = 1.3, np.sqrt(1.3**2 - 1)
weight = lambda c: 1 / (y_a**2 + y_b**2 - 2 * y_a * y_b * c)
mean_cos = quad(lambda c: c * weight(c), -1, 1)[0] / quad(weight, -1, 1)[0]
sampled = np.mean(polar_cosine(y_a, y_b, (np.arange(20000) + 0.5) / 20000))
assert abs(sampled - mean_cos) < 1e-4

# Phonon occupations: thermal, and a crude uniform hot-phonon estimate
N_thermal = 1 / np.expm1(W / (kB * temperature))
modes = k_th**3 / (6 * np.pi**2)
N_extra = density / t_flight * phonon_lifetime / modes
tau_other = m * mobility_other / e

# Monte Carlo cases: label, field in V/m, occupation, other elastic rate in 1/s
cases = [
    ("1 kV/cm, no absorption", 1e5, 0.0, 0.0),
    ("5 kV/cm, no absorption", 5e5, 0.0, 0.0),
    ("example field, no absorption", field, 0.0, 0.0),
    ("example field, 300 K", field, N_thermal, 0.0),
    ("same + elastic scattering", field, N_thermal, 1 / tau_other),
    ("same + hot phonons", field, N_thermal + N_extra, 1 / tau_other),
]


def monte_carlo(cases, count=1000, discard=800, half=1600):
    """Constant total rate with fictitious events: no time-step error."""
    column = lambda values: np.array(values)[:, None]
    tf = column([p_th / (e * c[1]) for c in cases])
    N = column([c[2] for c in cases])
    elastic = column([c[3] for c in cases]) * tf
    g = base_rate * tf
    total = g * (0.663 * (N + 1) + N) + elastic
    shape = (len(cases), count)
    pz, pt = rng.uniform(0, 1, shape), np.zeros(shape)
    # sums per half: time, distance, net emissions, momentum lost, pt^2
    sums = np.zeros((2, 5, len(cases)))
    for i in range(discard + 2 * half):
        s = rng.exponential(size=shape) / total
        step_distance = pz * s + s * s / 2
        pt2_time = pt * pt * s
        pz = pz + s
        y = np.maximum(np.hypot(pz, pt), 1e-12)
        emission = g * (N + 1) * np.arccosh(np.maximum(y, 1)) / y
        absorption = g * N * np.arcsinh(y) / y
        pick = rng.random(shape) * total
        emits = pick < emission
        absorbs = ~emits & (pick < emission + absorption)
        deflects = (pick >= emission + absorption) & (
            pick < emission + absorption + elastic)
        y_new = np.sqrt(np.where(emits, np.maximum(y*y - 1, 0), y*y + 1))
        c = polar_cosine(y, y_new, rng.random(shape))
        azimuth = np.cos(2 * np.pi * rng.random(shape))
        z_polar = y_new * (c * pz + np.sqrt(1 - c*c) * azimuth * pt) / y
        z_elastic = y * rng.uniform(-1, 1, shape)
        polar = emits | absorbs
        z_new = np.where(polar, z_polar, np.where(deflects, z_elastic, pz))
        size = np.where(polar, y_new, y)
        t_new = np.sqrt(np.maximum(size**2 - z_new**2, 0))
        if i >= discard:
            part = (i - discard) // half
            net = emits.astype(float) - absorbs
            for j, q in enumerate((s, step_distance, net, pz - z_new, pt2_time)):
                sums[part, j] += q.sum(axis=1)
        pz = z_new
        pt = np.where(polar | deflects, t_new, pt)
    return sums


sums = monte_carlo(cases)
halves = sums[:, 1] / sums[:, 0]
time, length, net, lost, pt2 = sums.sum(axis=0)
u = length / time                            # drift velocity in v_th
assert np.all(np.abs(halves[0] - halves[1]) < 0.02)      # steady state
assert np.all(np.abs(net / time / (2 * u) - 1) < 0.02)   # power balance
loss_per_phonon = lost[:3] / net[:3]
assert np.all(np.abs(2 * u[:3] * loss_per_phonon - 1) < 0.02)
assert abs(u[0] - 0.5) < 0.03                # approach to the ideal limit
assert 0.5 < u[1] < u[2] and u[0] < u[1]     # slow emission raises the drift
assert u[5] < u[4] < u[3] < u[2]             # each added process lowers it

# Further sizes of neglected effects
peak = minimize_scalar(lambda y: -np.arccosh(y)/y, bounds=(1.01, 5),
                       method="bounded")
max_rate = -peak.fun * base_rate
assert -peak.fun < 0.663                     # bound used in the Monte Carlo
loss = minimize_scalar(lambda y: -np.arccosh(y)/y**2, bounds=(1.01, 5),
                       method="bounded")
loss_field = -loss.fun * base_rate * W / v_th / e
fermi_bulk = hbar**2 * (3 * np.pi**2 * density)**(2/3) / (2 * m) / e
fermi_sheet = np.pi * hbar**2 * sheet_density / m / e
tube = np.pi * 2 * (pt2[4] / time[4]) * k_th**3
occupancy = density * 4 * np.pi**3 / tube
v_heavy = np.sqrt(2 * W / (1.1 * m)) / 2

print(f"Phonon energy: {W_eV*1e3:.0f} meV; mass: {mass_ratio:.2f} m0")
print(f"Channel: {channel_length*1e6:.1f} um, {voltage:.1f} V, {temperature:.0f} K")
print(f"Field: {field/1e5:.1f} kV/cm")
print(f"Threshold momentum: {p_th:.3e} kg m/s")
print(f"Threshold velocity: {v_th:.3e} m/s = {v_th*100:.3e} cm/s")
print(f"Ideal drift velocity: {v_drift:.3e} m/s = {v_drift*100:.3e} cm/s")
print(f"Flight time: {t_flight*1e15:.1f} fs")
print(f"Flight length: {flight_length*1e9:.1f} nm")
print(f"Flights along channel: {channel_length/flight_length:.1f}")
print(f"Simulated ideal rule, drift/v_th: {ideal_velocity:.4f}")
print(f"Simulated ideal rule, mean energy/W: {ideal_energy:.4f}")
print(f"Nonparabolicity a (two-band, gap {gap_eV} eV): {a:.3f} 1/eV")
print(f"Nonparabolic drift: {np_mean*v_th*100:.3e} cm/s")
print(f"Nonparabolic drift / threshold group velocity: {np_mean/np_top:.4f}")
print(f"Ideal drift with 10% heavier mass: {v_heavy*100:.3e} cm/s")
print(f"Dielectric constants, high and static: {eps_high}, {eps_static}")
print(f"Polar coupling alpha: {alpha:.3f}")
print(f"Rate scale 2 alpha omega: {base_rate:.3e} 1/s")
print(f"Shortest mean emission time (N=0): {1e15/max_rate:.1f} fs")
print(f"Broadening hbar*max rate: {hbar*max_rate/e*1e3:.1f} meV")
print(f"Phonon occupation at {temperature:.0f} K: {N_thermal:.4f}")
print(f"Phonon lifetime, rough: {phonon_lifetime*1e12:.1f} ps")
print(f"Added hot-phonon occupation, crude: {N_extra:.3f}")
print(f"Non-polar mobility, rough: {mobility_other*1e4:.0f} cm2/Vs")
print(f"Non-polar scattering time: {tau_other*1e15:.0f} fs")
print("Monte Carlo drift velocities:")
for case, value in zip(cases, u):
    print(f"  {case[0]}: {value:.3f} v_th = {value*v_th*100:.2e} cm/s")
print("Momentum lost per phonon / p_th, first three cases: "
      + ", ".join(f"{x:.3f}" for x in loss_per_phonon))
print(f"Largest polar energy loss per length: {loss_field/1e5:.0f} keV/cm")
print(f"Electron density: {density/1e6:.1e} 1/cm3")
print(f"Fermi energy at that density (0 K): {fermi_bulk*1e3:.1f} meV")
print(f"Mean occupancy of streaming states, rough: {occupancy:.3f}")
print(f"Contrast sheet density: {sheet_density/1e4:.1e} 1/cm2")
print(f"Its 2D Fermi energy (0 K, one subband): {fermi_sheet*1e3:.0f} meV")
print(f"Breakdown field, rough: {breakdown_field/1e8:.1f} MV/cm")
print(f"Example field / breakdown field: {field/breakdown_field:.3f}")
print("all good")
```

Printed output:

```
Phonon energy: 92 meV; mass: 0.20 m0
Channel: 1.0 um, 3.0 V, 300 K
Field: 30.0 kV/cm
Threshold momentum: 7.329e-26 kg m/s
Threshold velocity: 4.023e+05 m/s = 4.023e+07 cm/s
Ideal drift velocity: 2.011e+05 m/s = 2.011e+07 cm/s
Flight time: 152.5 fs
Flight length: 30.7 nm
Flights along channel: 32.6
Simulated ideal rule, drift/v_th: 0.5001
Simulated ideal rule, mean energy/W: 0.3337
Nonparabolicity a (two-band, gap 3.4 eV): 0.188 1/eV
Nonparabolic drift: 1.994e+07 cm/s
Nonparabolic drift / threshold group velocity: 0.5085
Ideal drift with 10% heavier mass: 1.918e+07 cm/s
Dielectric constants, high and static: 5.35, 8.9
Polar coupling alpha: 0.405
Rate scale 2 alpha omega: 1.133e+14 1/s
Shortest mean emission time (N=0): 13.3 fs
Broadening hbar*max rate: 49.4 meV
Phonon occupation at 300 K: 0.0293
Phonon lifetime, rough: 1.0 ps
Added hot-phonon occupation, crude: 0.116
Non-polar mobility, rough: 3000 cm2/Vs
Non-polar scattering time: 341 fs
Monte Carlo drift velocities:
  1 kV/cm, no absorption: 0.508 v_th = 2.04e+07 cm/s
  5 kV/cm, no absorption: 0.520 v_th = 2.09e+07 cm/s
  example field, no absorption: 0.566 v_th = 2.28e+07 cm/s
  example field, 300 K: 0.474 v_th = 1.91e+07 cm/s
  same + elastic scattering: 0.404 v_th = 1.62e+07 cm/s
  same + hot phonons: 0.239 v_th = 9.61e+06 cm/s
Momentum lost per phonon / p_th, first three cases: 0.985, 0.961, 0.884
Largest polar energy loss per length: 116 keV/cm
Electron density: 1.0e+17 1/cm3
Fermi energy at that density (0 K): 3.9 meV
Mean occupancy of streaming states, rough: 0.021
Contrast sheet density: 1.0e+13 1/cm2
Its 2D Fermi energy (0 K, one subband): 120 meV
Breakdown field, rough: 3.0 MV/cm
Example field / breakdown field: 0.010
all good
```
